# Why lowering reactor pressure suppresses buoyant recirculation: a program that tests the result

```python
"""
Result under test: for an ideal gas at fixed temperatures, geometry and
composition, the Rayleigh number
    Ra = g*beta*dT*H^3/(nu*alpha)
is proportional to pressure squared, and pressure acts on slow buoyant flow
at fixed mass flow only through the product (pressure^2 * gravity).

Symbols (SI inside the program):
  p pressure, g gravity, H duct height, dT floor minus lid temperature,
  beta = 1/T expansion coefficient, rho density, mu viscosity,
  cond thermal conductivity, cp specific heat, nu = mu/rho,
  alpha = cond/(rho*cp), k horizontal wavenumber, sigma growth rate.
Arrangement A: hot floor, cool lid.
Arrangement B: both walls cool along the duct, with a forced through-flow.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigvals
from scipy.optimize import brentq, minimize_scalar

# ---------------------------------------------------------------- inputs
torr = const.torr
g0 = const.g
R = const.R
M_gas = 2 * 14.007e-3          # N2, kg/mol
M_vapour = (208.980 + 127.60) * 1e-3   # BiTe molecule, kg/mol
T_hot, T_cold = 750.0, 450.0
T_mean = 0.5 * (T_hot + T_cold)
dT = T_hot - T_cold
H = 0.04
width = 0.10
mu_mean = 3.0e-5               # rough N2 values near 600 K
cond_mean = 0.045
cp = 1080.0
exponent = 0.7                 # mu and cond vary as T**exponent
p_ref = 760 * torr
axial_gradient = 1000.0        # K/m
flow_sccm = 500.0
vapour_pressure = 0.01 * torr


def gas(p):
    """Density, kinematic viscosity and thermal diffusivity at T_mean."""
    rho = p * M_gas / (R * T_mean)
    return rho, mu_mean / rho, cond_mean / (rho * cp)


def rayleigh(p, g=g0, delta=dT):
    rho, nu, alpha = gas(p)
    return g * delta / T_mean * H**3 / (nu * alpha)


# ------------------------------------ transport from molecular free flights
m_mol = M_gas / const.N_A
diameter = 3.7e-10
v0 = np.sqrt(2 * const.k * T_mean / m_mol)
node, weight = np.polynomial.legendre.leggauss(64)
speed = 3.5 * v0 * (node + 1)
speed_weight = 3.5 * v0 * weight
maxwell = 4 / np.sqrt(np.pi) * speed**2 / v0**3 * np.exp(-(speed / v0)**2)
prob = maxwell * speed_weight
c1 = speed[:, None, None]
c2 = speed[None, :, None]
cosine = node[None, None, :]
relative = np.sqrt(np.maximum(c1**2 + c2**2 - 2 * c1 * c2 * cosine, 0))
mean_relative = np.einsum('i,j,k,ijk->', prob, prob, weight / 2, relative)
mean_speed = np.sum(prob * speed)


def free_flight_transport(number_density, carried):
    """Flux per unit gradient of a property last set one free path away."""
    collision_rate = number_density * np.pi * diameter**2 * mean_relative
    path = mean_speed / collision_rate
    crossing = np.einsum('i,k->', prob * speed, weight / 2 * node**2)
    return number_density * carried * path * crossing


exact_mean_speed = np.sqrt(8 * const.k * T_mean / (np.pi * m_mol))
mu_formula = m_mol * exact_mean_speed / (3 * np.sqrt(2) * np.pi * diameter**2)
cv = cp - R / M_gas
mu_flight = []
for p in (760 * torr, 50 * torr):
    n = p / (const.k * T_mean)
    mu_flight.append(free_flight_transport(n, m_mol))
    assert abs(mu_flight[-1] / mu_formula - 1) < 1e-3
    cond_flight = free_flight_transport(n, m_mol * cv)
    assert abs(cond_flight / (mu_formula * cv) - 1) < 1e-3

# -------------------- pressure-gravity equivalence in the full equations
# Trial fields need not solve the equations: the residuals must scale.
x, z, t = sp.symbols('x z t', real=True)


def residuals(u, w, dyn_p, T, Y, p, g):
    molar = 1 / (Y / 12 + (1 - Y))
    rho = p * molar / T
    visc = T**sp.Rational(7, 10)
    heat_cond = 2 * T**sp.Rational(4, 5)
    diffusivity = T**sp.Rational(17, 10) / p
    div = sp.diff(u, x) + sp.diff(w, z)
    txx = visc * (2 * sp.diff(u, x) - sp.Rational(2, 3) * div)
    tzz = visc * (2 * sp.diff(w, z) - sp.Rational(2, 3) * div)
    txz = visc * (sp.diff(u, z) + sp.diff(w, x))

    def material(f):
        return rho * (sp.diff(f, t) + u * sp.diff(f, x) + w * sp.diff(f, z))

    def spread(coef, f):
        return sp.diff(coef * sp.diff(f, x), x) + sp.diff(coef * sp.diff(f, z), z)

    return [
        sp.diff(rho, t) + sp.diff(rho * u, x) + sp.diff(rho * w, z),
        material(u) + sp.diff(dyn_p, x) - sp.diff(txx, x) - sp.diff(txz, z),
        material(w) + sp.diff(dyn_p, z) - sp.diff(txz, x) - sp.diff(tzz, z)
        + rho * g,
        material(T) - spread(heat_cond, T),
        material(Y) - spread(rho * diffusivity, Y),
    ]


trial = [sp.sin(x + 2 * z + t), sp.cos(2 * x - z + t), sp.sin(x * z + t),
         3 + sp.sin(x - z + 2 * t), sp.Rational(3, 10) + sp.cos(x + z - t) / 10]
s = sp.Rational(1, 5)
slow = [f.subs(t, t / s) for f in trial]
slow = [slow[0] / s, slow[1] / s, slow[2] / s, slow[3], slow[4]]
point = {x: 0.37, z: 0.61, t: 0.23}
late = {x: 0.37, z: 0.61, t: 0.23 * float(s)}


def evaluate(expressions, where):
    return np.array([float(e.subs(where).evalf()) for e in expressions])


original = evaluate(residuals(*trial, 2, 3), point)
rescaled = evaluate(residuals(*slow, 2 * s, 3 / s**2), late)
unscaled_g = evaluate(residuals(*slow, 2 * s, 3), late)
factor = np.array([1, 1 / float(s), 1 / float(s), 1, 1])
assert np.allclose(rescaled, factor * original, rtol=1e-9, atol=1e-9)
assert abs(unscaled_g[2] - factor[2] * original[2]) > 0.1


# ----------------------------------------- arrangement A: onset of rolls
def chebyshev(n):
    pts = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0)**np.arange(n + 1)
    diff = pts[:, None] - pts[None, :]
    D = np.outer(c, 1 / c) / (diff + np.eye(n + 1))
    D -= np.diag(D.sum(axis=1))
    return D, pts


def growth_rate(p, k, g=g0):
    """Largest growth rate of the coupled vertical velocity and temperature.

    Small-dT equations with full time dependence.
    """
    n = 22
    D, y = chebyshev(n)
    D2 = D @ D
    inverse = np.zeros(n + 1)
    inverse[1:-1] = 1 / (1 - y[1:-1]**2)
    D4 = (np.diag(1 - y**2) @ D2 @ D2 - 8 * np.diag(y) @ D2 @ D
          - 12 * D2) @ np.diag(inverse)
    D2 = D2[1:-1, 1:-1] * (2 / H)**2
    D4 = D4[1:-1, 1:-1] * (2 / H)**4
    one = np.eye(n - 1)
    zero = np.zeros_like(one)
    rho, nu, alpha = gas(p)
    lap = D2 - k**2 * one
    lap_squared = D4 - 2 * k**2 * D2 + k**4 * one
    right = np.block([[nu * lap_squared, -g / T_mean * k**2 * one],
                      [dT / H * one, alpha * lap]])
    left = np.block([[lap, zero], [zero, one]])
    return np.max(eigvals(np.linalg.solve(left, right)).real)


def critical_gravity(p, hot, cold, k, n=22):
    """Gravity for steady onset; rho, mu and cond vary with T, cp is constant."""
    D, y = chebyshev(n)
    D = D * 2 / H
    height = (y + 1) * H / 2
    e = 1 + exponent
    slope = (cold**e - hot**e) / H
    T = (hot**e + slope * height)**(1 / e)
    T_slope = slope / e * T**(1 - e)
    mu = mu_mean * (T / T_mean)**exponent
    cond = cond_mean * (T / T_mean)**exponent
    rho = p * M_gas / (R * T)
    one = np.eye(n + 1)
    horizontal = np.diag(1 / (k * rho)) @ D @ np.diag(rho)
    shear = np.diag(mu) @ (D @ horizontal + k * one)
    viscous = (D @ np.diag(2 * mu) @ (D + k * horizontal)
               - (D @ D / k + k * one) @ shear)
    heat = np.zeros((n + 1, n + 1))
    heat[1:-1, 1:-1] = np.linalg.inv((D @ D - k**2 * one)[1:-1, 1:-1])
    temperature = np.diag(1 / cond) @ heat @ np.diag(rho * cp * T_slope)
    buoyancy = -np.diag(rho / T) @ temperature
    size = np.abs(viscous).max()
    viscous[0], viscous[-1] = size * one[0], size * one[-1]
    viscous[1] = size * D[0] / np.abs(D[0]).max()
    viscous[-2] = size * D[-1] / np.abs(D[-1]).max()
    buoyancy[[0, 1, -2, -1]] = 0
    return 1 / np.max(eigvals(np.linalg.solve(viscous, buoyancy)).real)


def easiest_onset(p, hot, cold, n=22):
    best = minimize_scalar(lambda a: critical_gravity(p, hot, cold, a / H, n),
                           bounds=(2.0, 5.0), method='bounded',
                           options={'xatol': 1e-5})
    return best.fun, best.x


small = 0.6
g_small, a_crit = easiest_onset(p_ref, T_mean + small / 2, T_mean - small / 2)
Ra_crit = rayleigh(p_ref, g_small, small)
k_crit = a_crit / H
p_crit_formula = p_ref * np.sqrt(Ra_crit / rayleigh(p_ref))
p_crit_growth = brentq(lambda p: growth_rate(p, k_crit), 20 * torr, 760 * torr)
assert abs(p_crit_growth / p_crit_formula - 1) < 1e-4
# Below threshold no wavelength grows; above it at least one does.
wave_scan = np.linspace(0.5, 12, 40) / H
assert max(growth_rate(0.98 * p_crit_formula, k) for k in wave_scan) < 0
assert max(growth_rate(1.02 * p_crit_formula, k) for k in wave_scan) > 0
# Time scales with pressure when pressure^2 * gravity is held fixed.
rate_1 = growth_rate(300 * torr, k_crit)
rate_2 = growth_rate(600 * torr, k_crit, g0 / 4)
assert abs(2 * rate_2 / rate_1 - 1) < 1e-6

g_full, a_full = easiest_onset(p_ref, T_hot, T_cold)
g_check, _ = easiest_onset(p_ref, T_hot, T_cold, 18)
assert abs(g_check / g_full - 1) < 1e-4
p_crit_full = p_ref * np.sqrt(g_full / g0)
assert abs(critical_gravity(p_crit_full, T_hot, T_cold, a_full / H) / g0 - 1) < 1e-5


# ------------------------------ arrangement B: axial cooling, through-flow
def mean_velocity(p):
    standard_flow = flow_sccm * 1e-6 / 60
    return standard_flow * const.atm / p * T_mean / 273.15 / (width * H)


def buoyant_scale(p):
    return g0 / T_mean * axial_gradient * H**3 / gas(p)[1]


def channel_profile(p, U):
    """Finite-difference solution of the force balance with no-slip walls."""
    n = 401
    height = np.linspace(-H / 2, H / 2, n)
    h = height[1] - height[0]
    second = (np.diag(-2 * np.ones(n - 2)) + np.diag(np.ones(n - 3), 1)
              + np.diag(np.ones(n - 3), -1)) * mu_mean / h**2
    rho = gas(p)[0]
    force = np.column_stack([np.ones(n - 2),
                             -g0 * rho / T_mean * axial_gradient * height[1:-1]])
    parts = np.zeros((n, 2))
    parts[1:-1] = np.linalg.solve(second, force)
    means = trapezoid(parts, height, axis=0) / H
    pressure_gradient = (U - means[1]) / means[0]
    return height, pressure_gradient * parts[:, 0] + parts[:, 1]


def floor_slope(p, U):
    height, u = channel_profile(p, U)
    return (-3 * u[0] + 4 * u[1] - u[2]) / (2 * (height[1] - height[0]))


ratio_ref = buoyant_scale(p_ref) / mean_velocity(p_ref)
p_back_formula = p_ref * np.sqrt(72 / ratio_ref)
p_back = brentq(lambda p: floor_slope(p, mean_velocity(p)), 5 * torr, p_ref)
assert abs(p_back / p_back_formula - 1) < 1e-3
for scale, reversed_flow in ((0.9, False), (1.1, True)):
    p = scale * p_back
    lowest = channel_profile(p, mean_velocity(p))[1][1:-1].min()
    assert (lowest < 0) == reversed_flow
U_fixed = 0.10
p_back_fixed = brentq(lambda p: floor_slope(p, U_fixed), 5 * torr, p_ref)
assert abs(p_back_fixed / (p_ref * 72 * U_fixed / buoyant_scale(p_ref)) - 1) < 1e-3
height, u_test = channel_profile(50 * torr, mean_velocity(50 * torr))
zeta = height / H
u_formula = (1 - 4 * zeta**2) * (1.5 * mean_velocity(50 * torr)
                                + buoyant_scale(50 * torr) * zeta / 24)
assert np.max(np.abs(u_test - u_formula)) < 1e-4 * np.max(u_formula)
peak = {}
for p_t in (50, 10):
    peak[p_t] = channel_profile(p_t * torr, 0.0)[1].max()
    expected = buoyant_scale(p_t * torr) / (72 * np.sqrt(3))
    assert abs(peak[p_t] / expected - 1) < 1e-3

# -------------------------------------------------- size of neglected effects


def free_path(p):
    return mu_mean / p * np.sqrt(np.pi * R * T_mean / (2 * M_gas))


p_slip = free_path(1.0) / (0.01 * H)
vapour_density_change = vapour_pressure / (50 * torr) * (M_vapour / M_gas - 1)
compression_dT = g0 * H / cp
assert free_path(10 * torr) / H < 0.01
assert vapour_density_change < 0.05 * dT / T_mean
assert compression_dT < 1e-3 * dT

# ------------------------------------------------------------------- output
print(f"floor, lid, mean temperature: {T_hot:.0f}, {T_cold:.0f}, {T_mean:.0f} K")
print(f"duct height, width: {H*100:.1f}, {width*100:.1f} cm")
print(f"N2 molar mass: {M_gas*1e3:.3f} g/mol")
print(f"N2 viscosity (rough input): {mu_mean:.2e} Pa s")
print(f"N2 conductivity (rough input): {cond_mean:.3f} W/(m K)")
print(f"N2 specific heat (rough input): {cp:.0f} J/(kg K)")
print(f"property exponent in T (input): {exponent:.1f}")
print(f"molecular diameter (input): {diameter*1e9:.2f} nm")
print(f"free-flight viscosity, 760 Torr: {mu_flight[0]:.3e} Pa s")
print(f"free-flight viscosity, 50 Torr: {mu_flight[1]:.3e} Pa s")
for p_t in (760, 50):
    rho, nu, alpha = gas(p_t * torr)
    print(f"{p_t} Torr: density {rho:.4f} kg/m3")
    print(f"{p_t} Torr: nu {nu*1e4:.3f} cm2/s, alpha {alpha*1e4:.3f} cm2/s")
    print(f"{p_t} Torr: heat diffusion time H^2/alpha {H**2/alpha:.3f} s")
    print(f"{p_t} Torr: nominal speed g beta dT H^2/nu "
          f"{g0*dT/T_mean*H**2/nu:.2f} m/s")
print("A: Rayleigh number; growth rate at critical wavenumber")
for p_t in (760, 200, 50, 10):
    print(f"  {p_t} Torr: Ra {rayleigh(p_t*torr):.4g}; "
          f"{growth_rate(p_t*torr, k_crit):.3f} 1/s")
print(f"A: critical Rayleigh number: {Ra_crit:.1f}")
print(f"A: critical wavenumber times H: {a_crit:.3f}")
print(f"A: threshold pressure, formula: {p_crit_formula/torr:.2f} Torr")
print(f"A: threshold pressure, growth rate: {p_crit_growth/torr:.2f} Torr")
print(f"A: threshold in pascal: {p_crit_formula:.0f} Pa")
print(f"A: threshold, rho, mu and cond varying with T: {p_crit_full/torr:.1f} Torr")
print(f"B: axial cooling: {axial_gradient/100:.1f} K/cm")
print(f"B: mass flow: {flow_sccm:.0f} sccm (0 C, 1 atm)")
print(f"B: mean velocity at 760 Torr: {mean_velocity(p_ref)*100:.3f} cm/s")
print(f"B: mean velocity at 50 Torr: {mean_velocity(50*torr)*100:.2f} cm/s")
print(f"B: V/U at 760 Torr: {ratio_ref:.1f}")
print(f"B: V/U at 50 Torr: "
      f"{buoyant_scale(50*torr)/mean_velocity(50*torr):.2f}")
print(f"B: backflow pressure, formula: {p_back_formula/torr:.2f} Torr")
print(f"B: backflow pressure, flow solution: {p_back/torr:.2f} Torr")
print(f"B: fixed mean velocity (input): {U_fixed*100:.0f} cm/s")
print(f"B: backflow pressure at that velocity: {p_back_fixed/torr:.1f} Torr")
print(f"B: peak buoyant speed without through-flow, 50 Torr: {peak[50]*100:.3f} cm/s")
print(f"B: peak buoyant speed without through-flow, 10 Torr: {peak[10]*100:.3f} cm/s")
print(f"mean free path at 10 Torr: {free_path(10*torr)*1e6:.1f} um")
print(f"free path / height at 10 Torr: {free_path(10*torr)/H:.1e}")
print(f"pressure where free path is 1% of height: {p_slip/torr:.2f} Torr")
print(f"BiTe molar mass: {M_vapour*1e3:.1f} g/mol")
print(f"assumed vapour partial pressure: {vapour_pressure/torr:.2f} Torr")
print(f"vapour density change at 50 Torr: {vapour_density_change:.1e}")
print(f"thermal density change dT/T: {dT/T_mean:.2f}")
print(f"compressional temperature change over H: {compression_dT*1e3:.2f} mK")
print("success")
```

It prints:

```
floor, lid, mean temperature: 750, 450, 600 K
duct height, width: 4.0, 10.0 cm
N2 molar mass: 28.014 g/mol
N2 viscosity (rough input): 3.00e-05 Pa s
N2 conductivity (rough input): 0.045 W/(m K)
N2 specific heat (rough input): 1080 J/(kg K)
property exponent in T (input): 0.7
molecular diameter (input): 0.37 nm
free-flight viscosity, 760 Torr: 1.717e-05 Pa s
free-flight viscosity, 50 Torr: 1.717e-05 Pa s
760 Torr: density 0.5690 kg/m3
760 Torr: nu 0.527 cm2/s, alpha 0.732 cm2/s
760 Torr: heat diffusion time H^2/alpha 21.849 s
760 Torr: nominal speed g beta dT H^2/nu 148.80 m/s
50 Torr: density 0.0374 kg/m3
50 Torr: nu 8.014 cm2/s, alpha 11.131 cm2/s
50 Torr: heat diffusion time H^2/alpha 1.437 s
50 Torr: nominal speed g beta dT H^2/nu 9.79 m/s
A: Rayleigh number; growth rate at critical wavenumber
  760 Torr: Ra 8.128e+04; 6.395 1/s
  200 Torr: Ra 5629; 3.294 1/s
  50 Torr: Ra 351.8; -8.555 1/s
  10 Torr: Ra 14.07; -66.270 1/s
A: critical Rayleigh number: 1707.8
A: critical wavenumber times H: 3.116
A: threshold pressure, formula: 110.16 Torr
A: threshold pressure, growth rate: 110.16 Torr
A: threshold in pascal: 14687 Pa
A: threshold, rho, mu and cond varying with T: 109.7 Torr
B: axial cooling: 10.0 K/cm
B: mass flow: 500 sccm (0 C, 1 atm)
B: mean velocity at 760 Torr: 0.458 cm/s
B: mean velocity at 50 Torr: 6.96 cm/s
B: V/U at 760 Torr: 4335.4
B: V/U at 50 Torr: 18.76
B: backflow pressure, formula: 97.94 Torr
B: backflow pressure, flow solution: 97.94 Torr
B: fixed mean velocity (input): 10 cm/s
B: backflow pressure at that velocity: 275.8 Torr
B: peak buoyant speed without through-flow, 50 Torr: 1.047 cm/s
B: peak buoyant speed without through-flow, 10 Torr: 0.209 cm/s
mean free path at 10 Torr: 11.9 um
free path / height at 10 Torr: 3.0e-04
pressure where free path is 1% of height: 0.30 Torr
BiTe molar mass: 336.6 g/mol
assumed vapour partial pressure: 0.01 Torr
vapour density change at 50 Torr: 2.2e-03
thermal density change dT/T: 0.50
compressional temperature change over H: 0.36 mK
success
```
